# Critical Current of a Perpendicular Macrospin under Damping-Like Spin Torque

## Result and conditions

A perpendicular free layer, treated as one rigid moment, loses the stability of its initial state at the zero-temperature current

$$
I_c=\frac{4e}{\hbar}\,\frac{\alpha}{\eta}\,E_b .
$$

Here $e>0$ is the elementary charge, $\alpha$ the Gilbert damping, $\eta$ the spin-torque efficiency and $E_b$ the energy barrier between the up and down states. In Hartree atomic units, where $e=\hbar=1$, the law reads $I_c=4(\alpha/\eta)E_b$.

Four conditions belong to it. The anisotropy energy is $E=E_b(1-m_z^2)$, with no higher-order term and no in-plane preference. There is no applied field. The spin torque is purely damping-like. The efficiency is the one that holds in the initial state. Each condition is examined below.

## Equation of motion

Let $\mathbf m$ be the unit vector along the moment, whose magnitude is $M$. The field is $\mathbf B=-\nabla_{\mathbf m}E/M$, so

$$
\mathbf B=\frac{2E_b}{M}m_z\hat{\mathbf z}=B_k m_z\hat{\mathbf z},\qquad B_k=\frac{2E_b}{M},\qquad \omega=\gamma B_k ,
$$

with $\gamma>0$ the gyromagnetic ratio. Precession and Gilbert damping give $\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B+\alpha\,\mathbf m\times\dot{\mathbf m}$.

Now add the current. Electrons cross at the rate $I/e$, each carries spin angular momentum $\hbar/2$, and $\eta$ measures the polarized part available for transfer to the layer. The delivery rate is therefore $\eta\hbar I/(2e)$. The layer's own angular momentum has magnitude $M/\gamma$, so the direction $\mathbf m$ turns at a rate set by

$$
a=\frac{\gamma}{M}\,\frac{\eta\hbar I}{2e}.
$$

Let $\mathbf p$ be the direction of the delivered moment. Since $\mathbf m$ keeps its length, only the part of $\mathbf p$ perpendicular to $\mathbf m$ acts, which is $\mathbf p-(\mathbf p\cdot\mathbf m)\mathbf m=\mathbf m\times(\mathbf p\times\mathbf m)$. Thus

$$
\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B+\alpha\,\mathbf m\times\dot{\mathbf m}+a\,\mathbf m\times(\mathbf p\times\mathbf m).
$$

The layer starts along $+\hat{\mathbf z}$, and the current is given the polarity that pushes it away: $\mathbf p=-\hat{\mathbf z}$.

## Linearization

Write $\mathbf m=\hat{\mathbf z}+\mathbf u$ with small $\mathbf u=(u_x,u_y,0)$; $m_z$ differs from 1 only at second order. To first order the three terms are as follows.

- Precession: $-\omega\,\mathbf u\times\hat{\mathbf z}=\omega\,\hat{\mathbf z}\times\mathbf u$.
- Damping: $\alpha\,\hat{\mathbf z}\times\dot{\mathbf u}$.
- Spin torque: $a(-\hat{\mathbf z}+m_z\mathbf m)\to a\,\mathbf u$.

Put $\psi=u_x+iu_y$. Because $\hat{\mathbf z}\times(u_x,u_y)=(-u_y,u_x)$, the operation $\hat{\mathbf z}\times$ multiplies $\psi$ by $i$. Hence

$$
(1-i\alpha)\dot\psi=(a+i\omega)\psi .
$$

Multiply both sides by $1+i\alpha$:

$$
\dot\psi=\frac{(a-\alpha\omega)+i(\omega+\alpha a)}{1+\alpha^2}\,\psi .
$$

The real part is the growth rate. It vanishes at $a=\alpha\omega$, whatever the size of $\alpha$. Inserting $a$ and $\omega$,

$$
\frac{\gamma\eta\hbar I_c}{2eM}=\alpha\gamma\frac{2E_b}{M}
\quad\Longrightarrow\quad
I_c=\frac{4e\alpha E_b}{\hbar\eta}.
$$

Both $\gamma$ and $M$ cancel at fixed $E_b$. One factor 2 comes from the half-quantum of spin per electron, the other from the curvature $2E_b$ of the energy at its minimum. At threshold the delivery rate $\eta\hbar I_c/(2e)$ equals $2\alpha E_b$; at a tilt $\theta$ from the pole, only the fraction $\sin\theta$ of it turns the moment.

## Curvature, not barrier height

The linear problem knows only the energy near the minimum. Let that energy be $E=\tfrac12\kappa_xu_x^2+\tfrac12\kappa_yu_y^2$ with positive curvatures, and define $\omega_{x,y}=\gamma\kappa_{x,y}/M$. The precession term becomes $\hat{\mathbf z}\times(\omega_xu_x,\omega_yu_y)=(-\omega_yu_y,\omega_xu_x)$. Solving for $\dot{\mathbf u}$ as before, now with matrices, gives

$$
(1+\alpha^2)\dot{\mathbf u}=
\begin{pmatrix}a-\alpha\omega_x&-\omega_y-\alpha a\\ \omega_x+\alpha a&a-\alpha\omega_y\end{pmatrix}\mathbf u .
$$

A $2\times2$ system is stable when its trace is negative and its determinant positive. In the determinant the terms linear in $a$ cancel:

$$
(a-\alpha\omega_x)(a-\alpha\omega_y)+(\omega_y+\alpha a)(\omega_x+\alpha a)=(1+\alpha^2)(a^2+\omega_x\omega_y)>0 .
$$

The trace alone therefore decides, and $2a=\alpha(\omega_x+\omega_y)$ yields

$$
I_c=\frac{e\alpha}{\hbar\eta}(\kappa_x+\kappa_y).
$$

For $\kappa_x=\kappa_y=2E_b$ this is the opening result. Two cases show when the barrier form fails.

With $E=E_b(m_x^2+3m_y^2)$, the easiest path between up and down passes through the $x$ axis and costs $E_b$. The curvatures are $2E_b$ and $6E_b$, so the threshold is twice $4e\alpha E_b/(\hbar\eta)$. A hard in-plane direction costs current without adding to the barrier.

With $E=K_1\sin^2\theta+K_2\sin^4\theta$ and $K_1>0$, $K_2\ge0$ (energies of the whole layer), the barrier is $K_1+K_2$, but the curvature is $2K_1$. The barrier form must be multiplied by $K_1/(K_1+K_2)$. If the fourth-order term supplies 10% of the barrier, the factor is 0.90.

## Does instability mean reversal?

Return to the uniaxial layer and let $\theta$ be the angle from $+\hat{\mathbf z}$. Call the sum of precession and spin torque $\mathbf T$, so that $\dot{\mathbf m}=\mathbf T+\alpha\mathbf m\times\dot{\mathbf m}$. Crossing with $\mathbf m$ gives $\mathbf m\times\dot{\mathbf m}=\mathbf m\times\mathbf T-\alpha\dot{\mathbf m}$, and substitution gives $(1+\alpha^2)\dot{\mathbf m}=\mathbf T+\alpha\,\mathbf m\times\mathbf T$.

The $z$ component of $\mathbf T$ is $-a\sin^2\theta$, from the spin torque alone. That of $\mathbf m\times\mathbf T$ is $\omega\cos\theta\sin^2\theta$, from precession alone. With $\dot m_z=-\sin\theta\,\dot\theta$ and $i=I/I_c=a/(\alpha\omega)$ (from here on $i$ is this ratio),

$$
\dot\theta=\frac{\alpha\omega}{1+\alpha^2}\sin\theta\,(i-\cos\theta).
$$

For $0<i<1$ there is a cone $\cos\theta=i$. Inside it the moment returns to $+\hat{\mathbf z}$; outside it reverses. At $i=0.8$ the cone angle is $36.9^\circ$. For $i>1$ the right side is positive at every angle between the poles, so any nonzero initial tilt leads to reversal. For constant $\eta$, then, the linear threshold is also the reversal threshold for small tilts. A moment exactly at the pole would not move; some tilt must be supplied.

The time from $\theta_0$ to the equator follows from $x=\cos\theta$ and $c_0=\cos\theta_0$:

$$
t=\frac{1+\alpha^2}{\alpha\omega}\int_0^{c_0}\frac{dx}{(1-x^2)(i-x)} .
$$

The partial fractions are

$$
\frac{1}{(1-x^2)(i-x)}=\frac{1}{2(i-1)(1-x)}+\frac{1}{2(i+1)(1+x)}-\frac{1}{(i^2-1)(i-x)},
$$

and integration gives

$$
t=\frac{1+\alpha^2}{\alpha\omega}\left[-\frac{\ln(1-c_0)}{2(i-1)}+\frac{\ln(1+c_0)}{2(i+1)}+\frac{1}{i^2-1}\ln\frac{i-c_0}{i}\right].
$$

At any fixed $i>1$ the time grows without limit as $\theta_0\to0$, to leading order as $\ln(1/\theta_0)/(i-1)$. At a fixed nonzero tilt it stays finite as $i\to1$. In the opposite limit $i\gg1$, the factor $i-x$ becomes $i$, and

$$
It\to(1+\alpha^2)\frac{I_c}{\alpha\omega}\,\mathrm{artanh}\,c_0=(1+\alpha^2)\frac{2eM}{\gamma\eta\hbar}\,\mathrm{artanh}\,c_0 .
$$

A fixed charge is then needed. Apart from the small $\alpha^2$ it does not depend on damping, because the current now has to turn the angular momentum rather than outrun its relaxation.

## A memory cell

Take a model CoFeB/MgO cell, with inputs chosen to be of typical size: diameter $d=30$ nm, thickness $t_F=1.6$ nm, magnetization $M_s=1.0$ MA/m, interface anisotropy $K_i=1.15$ mJ/m², $\alpha=0.01$, $\eta=0.6$ and 300 K.

The shape of the disk opposes the perpendicular state. Its end faces carry magnetic charge densities $\pm M_s$. Expanding their Coulomb energy in in-plane wave numbers $q$ and setting it equal to $\tfrac12\mu_0M_s^2N_zV$ gives, with $R=d/2$ and $x=qR$,

$$
N_z=\frac{2R}{t_F}\int_0^\infty\left[\frac{J_1(x)}{x}\right]^2\left(1-e^{-xt_F/R}\right)dx .
$$

Numerical quadrature gives $N_z=0.870$. The three factors sum to one, so the in-plane factor is $N_x=(1-N_z)/2=0.065$. Then

$$
K_{\rm eff}=\frac{K_i}{t_F}-\tfrac12\mu_0M_s^2(N_z-N_x)=0.719-0.506=0.213\ \text{MJ/m}^3 .
$$

The volume is 1131 nm³, so $E_b=K_{\rm eff}V=2.41\times10^{-19}$ J, or 1.50 eV. This is $58\,k_BT$. The critical current is

$$
I_c=4\times\frac{0.01}{0.6}\times0.05517=3.68\times10^{-3}\ \text{a.u.}=24.4\ \mu\text{A},
$$

where 0.05517 is $E_b$ in hartree. Divided by the disk area, this is 3.4 MA/cm².

The barrier is a small difference of two large terms. A 1% rise in $K_i$ adds 0.0072 MJ/m³, or 3.4% of $K_{\rm eff}$, and raises $I_c$ by the same 3.4%.

For the switching time, $B_k=0.425$ T and $\omega=74.9$ rad/ns, so $\alpha\omega=0.749$ ns⁻¹. Near the pole $E\approx E_b\theta^2$ with two transverse directions, and equipartition gives $\langle\theta^2\rangle=k_BT/E_b$. The rms tilt is $7.5^\circ$. Starting there at $i=2$, the bracket is $2.38+0.11-0.23=2.26$, and the equator is reached after 3.0 ns.

## Temperature allows switching below threshold

The equation for $\dot\theta$ can be written as $\dot\theta=-\mu\,dU/d\theta$, where

$$
U=E_b(\sin^2\theta+2i\cos\theta),\qquad \mu=\frac{\alpha\omega}{2E_b(1+\alpha^2)} .
$$

The top of $U$ lies at $\cos\theta=i$, and the barrier seen from $\theta=0$ is

$$
E_b(1-i^2+2i^2)-2iE_b=E_b(1-i)^2 .
$$

At zero current, thermal motion must reproduce the Boltzmann distribution, which fixes the diffusion constant at $D=\mu k_BT$. I assume the same thermal field when current flows, so the current's own spin noise is left out. Precession changes only the azimuth and drops out.

With $v=U/k_BT$, the mean time $\tau(\theta)$ to reach a target angle $\theta_1$ obeys

$$
\frac{D\,e^{v}}{\sin\theta}\frac{d}{d\theta}\left(\sin\theta\,e^{-v}\frac{d\tau}{d\theta}\right)=-1,\qquad \tau(\theta_1)=0 .
$$

Integrating once from the pole, where $\tau$ is regular, and once more to the target,

$$
\tau(0)=\frac1D\int_0^{\theta_1}\frac{e^{v(\theta)}}{\sin\theta}\int_0^{\theta}\sin\phi\,e^{-v(\phi)}\,d\phi\,d\theta .
$$

For a high barrier the integrals simplify. Let $\Delta=E_b/k_BT$ and $x=\cos\theta$, so $v=\Delta[1+i^2-(x-i)^2]$. The inner integral comes from near $x=1$, where $v\approx2i\Delta+2\Delta(1-i)(1-x)$; it equals $e^{-2i\Delta}/[2\Delta(1-i)]$. The outer one is a Gaussian about $x=i$ and equals $\sqrt{\pi/\Delta}\,e^{\Delta(1+i^2)}/(1-i^2)$. With $D=\alpha\omega/[2\Delta(1+\alpha^2)]$,

$$
\tau\approx\frac{1+\alpha^2}{\alpha\omega}\sqrt{\frac{\pi}{\Delta}}\,\frac{e^{\Delta(1-i)^2}}{(1-i)(1-i^2)},\qquad \Delta(1-i)^2\gg1 .
$$

At $i=0.3$ the full integral is 3% longer than this formula.

Evaluating the full integral numerically for the cell, with the target at $m_z=-0.5$, beyond the barrier, gives these mean times for a start exactly at the pole (a start from the zero-current thermal spread moves the 10 ns point down to $1.12\,I_c$):

- 10 ns at $1.15\,I_c$;
- 1 µs at $0.67\,I_c$;
- 1 s at $0.40\,I_c$.

These are not write currents for a memory: a pulse only as long as the mean time leaves more than a third of the attempts unswitched, so reliable writing needs a larger current or a longer pulse. A slow measurement nevertheless finds switching far below $I_c$, and a reading current of the same polarity must stay lower still. For a rigid moment at zero current the mean time is $1.7\times10^8$ years. For $10^9$ independent, identical cells, the first loss would be expected after that time divided by $10^9$, about two months. The zero-temperature current is best read as the scale that separates thermally assisted switching from switching driven by the torque.

## Other corrections to the threshold

**Tunnel-junction efficiency.** Suppose the torque at fixed voltage varies as $\sin\theta_r$, where $\theta_r$ is the angle between free and reference layers, and the conductance as $1+P^2\cos\theta_r$. Let the efficiency be $P$ at $\theta_r=90^\circ$. The torque per unit current then has $\eta(\theta_r)=P/(1+P^2\cos\theta_r)$. Its variation near a pole is second order in the tilt and multiplies a torque already of first order, so only its initial value enters. Relative to constant $\eta=P$, the threshold is multiplied by $1+P^2$ from the parallel state and by $1-P^2$ from the antiparallel state. For $P=0.6$ this turns 24.4 µA into 33.1 and 15.6 µA.

**Axial field.** A field $B$ along the initial moment changes $\omega$ to $\omega+\gamma B$ and multiplies $I_c$ by $1+B/B_k$. A stray field of 10 mT shifts it by 2.4%, upward or downward according to its sign.

**Field-like torque.** A term $ra\,\mathbf m\times\mathbf p$ adds $ra$ to the precession frequency. The condition $a=\alpha(\omega+ra)$ gives the factor $1/(1-\alpha r)$, which is 1.003 for $r=0.3$.

## Is the layer one macrospin?

Take an exchange stiffness $A=15$ pJ/m, a rough typical value. A nonuniform tilt with wave number $k$ adds $Ak^2$ to $K_{\rm eff}$ in the curvature. For the lowest such mode of a disk with free edges, $kR=1.841$, the first positive root of $J_1'$. Its threshold is higher than that of the uniform mode by the factor

$$
1+\frac{Ak^2}{K_{\rm eff}}=2.06 ,
$$

if nonlocal dipolar fields are neglected. In this estimate the uniform mode goes unstable first. With the dipolar fields included the order is the same and the factor is about 2.3, but the lowest mode is only nearly uniform, and its threshold lies about 2% below the one-macrospin value for this cell and about 4% below it at 60 nm.

The thermal barrier is a separate matter, since a domain wall may cross the disk. The energy of a wall per area satisfies

$$
\int\left(A\theta'^2+K_{\rm eff}\sin^2\theta\right)dx\ \ge\ 2\sqrt{AK_{\rm eff}}\int_0^\pi\sin\theta\,d\theta=4\sqrt{AK_{\rm eff}},
$$

because $(\sqrt A\,\theta'-\sqrt{K_{\rm eff}}\sin\theta)^2\ge0$; equality holds for the relaxed wall. A straight wall across the middle has area $dt_F$ and costs 2.14 eV, more than the 1.50 eV of coherent reversal. At fixed $K_{\rm eff}$ the two are equal at

$$
d=\frac{16}{\pi}\sqrt{\frac{A}{K_{\rm eff}}}=43\ \text{nm}.
$$

In a wider disk with the same $K_{\rm eff}$ even a complete straight wall is cheaper than coherent reversal. If only the diameter is changed, $K_{\rm eff}$ falls as the disk widens, and the crossing lies at a somewhat larger diameter. A partly nonuniform path wins sooner. At the top of the coherent path all moments lie in the plane, and a further polar tilt $\delta$ that varies over the disk with wave number $k$ changes the mean energy density by $(Ak^2-K_{\rm eff})\langle\delta^2\rangle$, because $\sin^2(\pi/2+\delta)\approx1-\delta^2$. With $kR=1.841$ this is negative for $d>2\times1.841\sqrt{A/K_{\rm eff}}=31$ nm, again without nonlocal dipolar fields. Above that diameter a nonuniform path passes below the coherent top. The true barrier is then below $K_{\rm eff}V$, while the uniform threshold still follows $K_{\rm eff}V$. Inserting the true barrier in the opening formula would give too small a current. The 30 nm cell lies so close to the 31 nm limit that the neglected dipolar fields, which make a nonuniform out-of-plane tilt cheaper, can put it on the far side. Its 1.50 eV is therefore an upper bound on the true barrier, and the thermal switching times above are those of the one-macrospin model.

## Beside a real device

The chosen parameters and a current of some tens of microamperes are of the usual size for such cells. With a rough resistance-area product of 5 Ω µm², the junction has 7.1 kΩ and carries 0.17 V at $I_c$. Across 1.0 nm of oxide this is 1.7 MV/cm, about a sixth of a rough breakdown field of 10 MV/cm. If the interface anisotropy responds to the oxide field with a rough 50 fJ/(V m), $K_{\rm eff}$ changes by 2.5%. Heat leaving equally through two leads, each 50 nm long with conductivity 20 W/(m K) and the area of the cell, warms it by about 7 K in the steady state. The current's own field at the edge, $\mu_0I_c/(2\pi R)$, is 0.3 mT, small beside $B_k$. Two of the assumptions examined here change these numbers strongly: constant efficiency, which moves the threshold by 36% in either direction, and zero temperature, since the current at which the mean switching time is 10 ns lies 12% above $I_c$ for a thermal start (15% for a start at the pole), and that for 1 s lies 60% below it.
